**Initial loss from a full inhibitor layer with Gaussian desorption energies**

The program tests the initial loss rate $R(0)=k_0\exp[s^2/(2(k_BT)^2)]$, where $k_0=\nu\exp(-E_0/k_BT)$, $E_0$ and $s$ are the mean and standard deviation of the desorption energies, $\nu$ is the attempt frequency and $T$ is the temperature. It asserts that this formula agrees with explicit energy sums for three spreads at three temperatures, and with a finite difference of the coverage. Further assertions cover the decay of the initial rate, its Arrhenius slope, the share of loss from weak sites, and the formulas for cut and flat distributions and for an energy-dependent prefactor. Randomly drawn lifetimes test the coverage law, random pads with a narrower energy spread test the formula for the scatter at a finite number of sites, and a rate equation tests the limit of fast hopping. For $E_0=1.40$ eV, $s=0.08$ eV and 423.15 K, the output shows an enhancement of 11.1 and a loss of 1.75 percent in 10 s, against 0.21 percent for a uniform layer. The enhancement falls to 4.8 if the Gaussian is cut two standard deviations below its mean, and to 2.2 if the prefactor grows tenfold per 0.2 eV. The energies and the attempt frequency are round model parameters, not computed properties of a molecule.

## Check in Python

```python
"""
Result under test: a full inhibitor layer whose desorption energies E are
Gaussian (mean E0, standard deviation s) has the initial fractional loss rate
    R(0) = k0 * exp(s^2 / (2 (kT)^2)),    k0 = nu * exp(-E0/kT).
Each site empties independently with rate k(E) = nu * exp(-E/kT).
Symbols: nu = attempt frequency (1/s), kT = thermal energy (eV),
sigma = s/kT, coverage = filled fraction of the sites, which starts at 1.
Energies are in eV, times in s, temperatures in K.
"""
import numpy as np
from math import comb
from scipy.constants import k as boltzmann, e as charge
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.stats import norm

rng = np.random.default_rng(12345)
kb = boltzmann / charge
nu, E0, s, T = 1.0e13, 1.40, 0.08, 423.15
step_time, purge_time = 10.0, 5.0
kT = kb * T
sigma = s / kT
k0 = nu * np.exp(-E0 / kT)
factor = np.exp(sigma**2 / 2)
E_star = E0 - s**2 / kT


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


# Explicit sum over physical (positive) energies
energy = np.linspace(0.0, 2 * E0, 28001)
spacing = energy[1] - energy[0]


def site_weights(width):
    return norm.pdf(energy, E0, width) * spacing


def summed_rate(width, thermal):
    return np.sum(site_weights(width) * nu * np.exp(-energy / thermal))


weights = site_weights(s)
rates = nu * np.exp(-energy / kT)
assert close(weights.sum(), 1.0, 1e-10)


def lost(t):
    return -np.sum(weights * np.expm1(-rates * t))


def loss_rate(t):
    return np.sum(weights * rates * np.exp(-rates * t))


# Main result for several widths and temperatures
for width in (0.03, 0.08, 0.12):
    for temp in (373.15, 423.15, 473.15):
        th = kb * temp
        direct = summed_rate(width, th) / (nu * np.exp(-E0 / th))
        assert close(direct, np.exp(width**2 / (2 * th**2)), 1e-6)
R0 = loss_rate(0.0)

# Initial rate and its decay from finite differences in time
assert close(lost(1e-4) / 1e-4, k0 * factor, 1e-3)
decay = k0 * np.exp(1.5 * sigma**2)
dt = 1e-5
assert close((R0 - loss_rate(dt)) / (dt * R0), decay, 2e-3)
for n in (1, 2, 3):
    moment = np.sum(weights * (rates / k0)**n)
    assert close(moment, np.exp(n**2 * sigma**2 / 2), 1e-6)

# Coverage law against randomly drawn energies and lifetimes
samples = 2_000_000
drawn_rates = nu * np.exp(-rng.normal(E0, s, samples) / kT)
lifetimes = rng.exponential(size=samples) / drawn_rates
mc_loss = np.mean(lifetimes < step_time)
loss_step = lost(step_time)
mc_error = np.sqrt(loss_step * (1 - loss_step) / samples)
assert abs(mc_loss - loss_step) < 5 * mc_error

# Arrhenius slope, equivalent uniform energy, share of weak sites
h = 0.01
slope = -(np.log(summed_rate(s, 1 / (1 / kT + h)))
          - np.log(summed_rate(s, 1 / (1 / kT - h)))) / (2 * h)
assert close(slope, E_star, 1e-6)
E_equiv = -kT * np.log(R0 / nu)
assert close(E_equiv, E0 - s**2 / (2 * kT), 1e-8)


def relative_integrand(E):
    return norm.pdf(E, E0, s) * np.exp(-(E - E0) / kT)


def integral(low, high):
    return quad(relative_integrand, low, high,
                epsabs=0, epsrel=1e-9, limit=200)[0]


share_weak = integral(E_star - 10 * s, E_star) / (R0 / k0)
assert close(share_weak, 0.5, 1e-6)
weak_sites = quad(lambda E: norm.pdf(E, E0, s), E0 - 10 * s, E_star)[0]
assert close(weak_sites, norm.cdf(-sigma), 1e-6)
negative_share = integral(-4 * s, 0.0) / factor
assert close(negative_share, norm.cdf(-E_star / s), 1e-5)

# Gaussian with its low-energy tail cut off, and a flat distribution
cut_factors = {}
for m in (2, 3):
    cut = E0 - m * s
    kept = quad(lambda E: norm.pdf(E, E0, s), cut, E0 + 10 * s)[0]
    cut_factors[m] = integral(cut, E0 + 10 * s) / kept
    formula = factor * norm.cdf((E_star - cut) / s) / norm.cdf((E0 - cut) / s)
    assert close(cut_factors[m], formula, 1e-6)
half = np.sqrt(3) * s
flat = quad(lambda x: np.exp(-x / kT) / (2 * half), -half, half)[0]
assert close(flat, np.sinh(half / kT) / (half / kT), 1e-8)

# Prefactor that grows tenfold for each 0.2 eV of desorption energy
tenfold_energy = 0.2
b = np.log(10) / tenfold_energy
comp = np.sum(weights * rates * 10**((energy - E0) / tenfold_energy)) / k0
assert close(comp, np.exp(s**2 * (1 / kT - b)**2 / 2), 1e-6)

# Small pads with a finite number of sites
pad_side, density = 20.0, 2.0
N = int(round(pad_side**2 * density))
variance = np.sum(weights * rates**2) / R0**2 - 1
assert close(variance, np.exp(sigma**2) - 1, 1e-6)
pad_spread = np.sqrt(variance / N)
normals = rng.normal(size=(3000, N))
narrow = np.exp(-0.8 * normals).mean(axis=1)  # narrow case: sampling converges
narrow_spread = narrow.std() / narrow.mean()
assert close(narrow_spread, np.sqrt((np.exp(0.8**2) - 1) / N), 0.08)
pad_median = np.median(np.exp(-sigma * normals).mean(axis=1))

# Fast hopping: steady occupation at the same loss as after the step
x = np.linspace(-6, 6, 121)
w = norm.pdf(x)
w /= w.sum()
boltz = np.exp(-sigma * x)


def mobile_rate(empty):
    top = 1.001 * np.sum(w * boltz)
    return brentq(lambda A: np.sum(w * boltz / (A + boltz * empty)) - 1,
                  1e-6, top)


def hopping(t, f):
    leaving = np.sum(w * f * boltz)
    empty = np.sum(w * (1 - f))
    return leaving * (1 - f) - f * boltz * empty


start = np.full(x.size, 1 - loss_step)
run = solve_ivp(hopping, (0, 50), start, method="BDF", rtol=1e-8, atol=1e-11)
assert run.success
mobile = mobile_rate(loss_step)
assert close(np.sum(w * run.y[:, -1] * boltz), mobile, 1e-3)
assert close(mobile_rate(1e-9), factor, 1e-4)

# Neighbour repulsion: each random vacancy raises the desorption energy
z, repulsion = 6, 0.02
lateral = sum(comb(z, n) * loss_step**n * (1 - loss_step)**(z - n)
              * np.exp(-n * repulsion / kT) for n in range(z + 1))
closed = (1 - loss_step + loss_step * np.exp(-repulsion / kT))**z
assert close(lateral, closed, 1e-10)

# Times of practical interest
half_time = brentq(lambda t: loss_rate(t) - R0 / 2, 1e-3, 1e5)
one_percent = brentq(lambda t: lost(t) - 0.01, 1e-3, 1e5)
one_percent_uniform = -np.log(0.99) / k0
crossing = brentq(lambda t: (1 - lost(t)) - np.exp(-k0 * t),
                  0.1 / k0, 10 / k0)
assert lost(crossing / 2) > -np.expm1(-k0 * crossing / 2)
assert lost(crossing * 2) < -np.expm1(-k0 * crossing * 2)

print(f"temperature: {T:.2f} K; kT: {kT:.5f} eV")
print(f"mean energy: {E0:.2f} eV; spread s: {s:.2f} eV")
print(f"attempt frequency: {nu:.1e} 1/s")
print(f"sigma = s/kT: {sigma:.4f}")
print(f"rate at mean energy k0: {k0:.4e} 1/s")
print(f"enhancement, formula: {factor:.4f}")
print(f"enhancement, energy sum: {R0 / k0:.4f}")
print(f"initial loss rate R(0): {R0:.4e} 1/s")
for temp in (373.15, 473.15):
    th = kb * temp
    ratio = summed_rate(s, th) / (nu * np.exp(-E0 / th))
    print(f"enhancement at {temp:.2f} K: {ratio:.3f}")
for width in (0.03, 0.12):
    print(f"enhancement for s = {width:.2f} eV: "
          f"{summed_rate(width, kT) / k0:.3f}")
print(f"E* (Arrhenius slope): {slope:.4f} eV")
print(f"equivalent uniform energy: {E_equiv:.4f} eV")
print(f"share of initial loss from below E*: {share_weak:.4f}")
print(f"share of sites below E*: {100 * weak_sites:.3f} %")
print(f"share of rate from E < 0: {negative_share:.1e}")
print(f"initial decay rate of R: {decay:.4f} 1/s")
print(f"its inverse: {1 / decay:.3f} s")
print(f"time for R to halve: {half_time:.2f} s")
print(f"step time: {step_time:.1f} s")
print(f"loss in step, spread layer: {100 * loss_step:.3f} %")
print(f"loss in step, random lifetimes: {100 * mc_loss:.3f} %")
print(f"statistical error of that: {100 * mc_error:.3f} %")
print(f"loss in step, R(0) times t: {100 * R0 * step_time:.3f} %")
print(f"loss in step, uniform: {-100 * np.expm1(-k0 * step_time):.3f} %")
print(f"time to lose 1 %, spread: {one_percent:.2f} s")
print(f"time to lose 1 %, uniform: {one_percent_uniform:.2f} s")
print(f"coverage crossing time: {crossing:.0f} s")
print(f"coverage at crossing: {1 - lost(crossing):.3f}")
print(f"prior purge: {purge_time:.1f} s")
print(f"R after purge / R(0): {loss_rate(purge_time) / R0:.3f}")
print(f"enhancement, cut 2 s below mean: {cut_factors[2]:.3f}")
print(f"enhancement, cut 3 s below mean: {cut_factors[3]:.3f}")
print(f"enhancement, flat distribution: {flat:.3f}")
print(f"prefactor tenfold per: {tenfold_energy:.1f} eV")
print(f"enhancement with that prefactor: {comp:.3f}")
print(f"pad side: {pad_side:.0f} nm; density: {density:.0f} 1/nm^2")
print(f"sites on pad: {N}")
print(f"relative spread of R(0) among pads: {pad_spread:.3f}")
print(f"median enhancement among pads: {pad_median:.2f}")
print(f"R/k0 after step, immobile: {loss_rate(step_time) / k0:.3f}")
print(f"R/k0 at same loss, fast hopping: {mobile:.3f}")
print(f"neighbours: {z}; repulsion each: {repulsion:.2f} eV")
print(f"rate factor from repulsion after step: {lateral:.4f}")
print("finished without a failed check")
```

Printed output:

```
temperature: 423.15 K; kT: 0.03646 eV
mean energy: 1.40 eV; spread s: 0.08 eV
attempt frequency: 1.0e+13 1/s
sigma = s/kT: 2.1939
rate at mean energy k0: 2.1174e-04 1/s
enhancement, formula: 11.0969
enhancement, energy sum: 11.0969
initial loss rate R(0): 2.3496e-03 1/s
enhancement at 373.15 K: 22.084
enhancement at 473.15 K: 6.854
enhancement for s = 0.03 eV: 1.403
enhancement for s = 0.12 eV: 224.751
E* (Arrhenius slope): 1.2245 eV
equivalent uniform energy: 1.3122 eV
share of initial loss from below E*: 0.5000
share of sites below E*: 1.412 %
share of rate from E < 0: 3.5e-53
initial decay rate of R: 0.2893 1/s
its inverse: 3.456 s
time for R to halve: 22.73 s
step time: 10.0 s
loss in step, spread layer: 1.753 %
loss in step, random lifetimes: 1.742 %
statistical error of that: 0.009 %
loss in step, R(0) times t: 2.350 %
loss in step, uniform: 0.212 %
time to lose 1 %, spread: 5.21 s
time to lose 1 %, uniform: 47.47 s
coverage crossing time: 3723 s
coverage at crossing: 0.455
prior purge: 5.0 s
R after purge / R(0): 0.724
enhancement, cut 2 s below mean: 4.805
enhancement, cut 3 s below mean: 8.777
enhancement, flat distribution: 5.879
prefactor tenfold per: 0.2 eV
enhancement with that prefactor: 2.248
pad side: 20 nm; density: 2 1/nm^2
sites on pad: 800
relative spread of R(0) among pads: 0.391
median enhancement among pads: 10.33
R/k0 after step, immobile: 6.963
R/k0 at same loss, fast hopping: 7.449
neighbours: 6; repulsion each: 0.02 eV
rate factor from repulsion after step: 0.9564
finished without a failed check
```
